# Neon 1s binding energy: eigenvalue, half core hole and Delta-SCF: test program

```python
"""Neon 1s binding energy: B = -eps(0) + S - R.

f      fraction of an electron removed from the spin-up 1s orbital
E(f)   self-consistent total energy; B = E(1) - E(0)
eps(f) spin-up 1s eigenvalue; Janak's theorem says dE/df = -eps(f)
S      frozen-orbital removal energy plus eps(0): self-interaction term
R      frozen-orbital removal energy minus B: relaxation energy
U      Hartree energy of the single 1s orbital density
delta  U plus the LSDA exchange-correlation energy of that density
The model is non-relativistic LSDA; unrestricted Hartree-Fock is the control.
Internal energies are in hartree, printed energies in eV unless labelled.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, dft, lib
from pyscf.scf import hf as hf_module

hf_module.MUTE_CHKFILE = True
lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
XC = "lda,vwn"


def make_atom(ratio, s_start, s_count, p_start, p_count):
    shells = [[0, [s_start * ratio**k, 1.0]] for k in range(s_count)]
    shells += [[1, [p_start * ratio**k, 1.0]] for k in range(p_count)]
    return gto.M(atom="Ne 0 0 0", basis={"Ne": shells}, verbose=0)


def solve(mol, removed, start, method="lsda"):
    """Self-consistent atom with the given fraction of 1s-up removed."""
    if method == "lsda":
        mf = dft.UKS(mol)
        mf.xc = XC
        # Spherical spin densities: a small angular grid is exact for s and p.
        mf.grids.atom_grid = {"Ne": (150, 50)}
        mf.grids.prune = None
        mf.small_rho_cutoff = 0
    else:
        mf = scf.UHF(mol)

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        occ[:, :5] = 1.0
        occ[0, 0] = 1.0 - removed
        return occ

    mf.get_occ = occupations
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


def density(mf):
    return np.asarray(mf.make_rdm1())


def level(mf):
    return float(mf.mo_energy[0][0])


def energy_of_density(mf, dm):
    veff = mf.get_veff(mf.mol, dm)
    return float(mf.energy_tot(dm, mf.get_hcore(), veff))


def frozen_level(mf, dm, orbital):
    fock_up = mf.get_hcore() + np.asarray(mf.get_veff(mf.mol, dm))[0]
    return float(orbital @ fock_up @ orbital)


def remove_orbital(dm, orbital, fraction):
    result = dm.copy()
    result[0] -= fraction * np.outer(orbital, orbital)
    return result


def initial_density(mol):
    closed = scf.RHF(mol).run()
    dm = np.asarray(closed.make_rdm1()) / 2
    return np.array([dm, dm])


mol = make_atom(2.0, 0.10, 20, 0.08, 13)
start = initial_density(mol)
ground = solve(mol, 0.0, start)
dm0 = density(ground)
half = solve(mol, 0.5, dm0)
hole = solve(mol, 1.0, density(half))
two_thirds = solve(mol, 2 / 3, density(half))
eps0, eps_half, eps1 = level(ground), level(half), level(hole)
B = hole.e_tot - ground.e_tot
two_point = -0.25 * eps0 - 0.75 * level(two_thirds)

# Janak's theorem from total energies alone.
h = 0.05
E = {k: solve(mol, 0.5 + k * h, density(half)).e_tot for k in (-2, -1, 1, 2)}
slope = (E[-2] - 8 * E[-1] + 8 * E[1] - E[2]) / (12 * h)
assert abs(slope + eps_half) * EV < 0.01

# The integrated eigenvalue must reproduce the total-energy difference.
nodes, weights = np.polynomial.legendre.leggauss(8)
integral = sum(-0.5 * w * level(solve(mol, 0.5 * (x + 1), density(half)))
               for x, w in zip(nodes, weights))
assert abs(integral - B) * EV < 0.02

# Frozen-orbital removal and relaxation.
phi = np.asarray(ground.mo_coeff[0])[:, 0]
dm_hole = remove_orbital(dm0, phi, 1.0)
dm_half = remove_orbital(dm0, phi, 0.5)
B_frozen = energy_of_density(ground, dm_hole) - ground.e_tot
S = B_frozen + eps0
R = B_frozen - B
g_frozen_half = -frozen_level(ground, dm_half, phi)
R_half = g_frozen_half + eps_half
assert R > 0
# Quadratic response is approximate; cubic terms are allowed 20 percent.
assert abs(R_half - R) < 0.20 * R

# Orbital Hartree and exchange energies by separate radial quadrature.
x = np.linspace(np.log(1e-6), np.log(20.0), 6000)
r = np.exp(x)
points = np.column_stack((np.zeros_like(r), np.zeros_like(r), r))
n_orbital = (mol.eval_gto("GTOval_sph", points) @ phi)**2
shell_density = 4 * np.pi * r**2 * n_orbital
charge = cumulative_trapezoid(shell_density * r, x, initial=0)
U = trapezoid(charge * shell_density, x)
Ex_radial = -0.75 * (6 / np.pi)**(1 / 3) * trapezoid(
    4 * np.pi * r**3 * n_orbital**(4 / 3), x)
assert abs(charge[-1] - 1) < 1e-5


def xc_terms(dm, functional=XC):
    _, exc, vxc = ground._numint.nr_uks(mol, ground.grids, functional, dm)
    return float(exc), float(phi @ np.asarray(vxc)[0] @ phi)


exc0, vxc0 = xc_terms(dm0)
exc_hole, _ = xc_terms(dm_hole)
_, vxc_half = xc_terms(dm_half)
S_xc = exc_hole - exc0 + vxc0
assert abs(U + S_xc - S) * EV < 0.01

dm_one = np.array([np.outer(phi, phi), np.zeros_like(dm0[0])])
exc_one, _ = xc_terms(dm_one)
ex_one, _ = xc_terms(dm_one, "lda,")
assert abs(ex_one - Ex_radial) * EV < 0.01
delta = U + exc_one

# The frozen midpoint error comes only from exchange-correlation.
frozen_error = g_frozen_half - B_frozen
xc_error = -vxc_half - exc_hole + exc0
assert abs(frozen_error - xc_error) * EV < 0.001
ex0, _ = xc_terms(dm0, "lda,")
ex_hole, _ = xc_terms(dm_hole, "lda,")
_, vx_half = xc_terms(dm_half, "lda,")
exchange_error = -vx_half - ex_hole + ex0
relax_error = R - R_half
half_error = -eps_half - B

# Hartree-Fock control: no self-interaction term, but real relaxation.
hf0 = solve(mol, 0.0, start, "hf")
hf_half = solve(mol, 0.5, density(hf0), "hf")
hf1 = solve(mol, 1.0, density(hf_half), "hf")
phi_hf = np.asarray(hf0.mo_coeff[0])[:, 0]
hf_dm_hole = remove_orbital(density(hf0), phi_hf, 1.0)
hf_frozen = energy_of_density(hf0, hf_dm_hole) - hf0.e_tot
S_hf = hf_frozen + level(hf0)
B_hf = hf1.e_tot - hf0.e_tot
R_hf = hf_frozen - B_hf
assert abs(S_hf) * EV < 1e-3
assert R_hf > 0

# A different, denser basis must give the same level and binding energy.
mol2 = make_atom(1.8, 0.08, 24, 0.06, 16)
ground2 = solve(mol2, 0.0, initial_density(mol2))
hole2 = solve(mol2, 1.0, density(ground2))
change_B = hole2.e_tot - ground2.e_tot - B
change_eps = level(ground2) - eps0
assert abs(change_B) * EV < 0.02
assert abs(change_eps) * EV < 0.02


def show(label, value):
    print(f"{label}: {value * EV:.3f} eV")


print(f"Basis: {mol.nao_nr()} functions; functional: {XC}")
print(f"Hartree in eV: {EV:.6f}")
print(f"LSDA ground-state energy: {ground.e_tot:.6f} hartree")
print(f"LSDA core-hole energy: {hole.e_tot:.6f} hartree")
print(f"LSDA Delta-SCF binding energy: {B:.6f} hartree")
show("Minus 1s eigenvalue, f=0", -eps0)
show("Minus 1s eigenvalue, f=1/2", -eps_half)
show("Minus 1s eigenvalue, f=1", -eps1)
show("Delta-SCF binding energy B", B)
show("Eight-point integral of minus eigenvalue", integral)
show("Two-point rule with f=0 and f=2/3", two_point)
show("Energy slope at f=1/2", slope)
show("Frozen-orbital removal energy", B_frozen)
show("Self-interaction term S", S)
show("  Hartree part U", U)
show("  exchange-correlation part of S", S_xc)
show("Relaxation energy R", R)
show("Frozen minus eigenvalue, f=1/2", g_frozen_half)
show("Relaxation in half-hole eigenvalue", R_half)
show("DFT-1/2 shift g(1/2)-g(0), neutral potential frozen", eps0 - eps_half)
show("Half-hole error relative to B", half_error)
show("  frozen exchange-correlation part", frozen_error)
show("    exchange alone", exchange_error)
show("  relaxation part", relax_error)
show("One-orbital LSDA xc energy", exc_one)
show("Residual one-electron error delta", delta)
show("Frozen removal energy plus delta", B_frozen + delta)
show("Estimate B plus delta", B + delta)
show("HF minus 1s eigenvalue", -level(hf0))
show("HF frozen-orbital removal energy", hf_frozen)
show("HF half-hole minus eigenvalue", -level(hf_half))
show("HF Delta-SCF binding energy", B_hf)
show("HF relaxation energy", R_hf)
print(f"HF self-interaction term: {abs(S_hf) * EV:.1e} eV in size")
print(f"Basis change in B: {change_B * EV:.5f} eV")
print(f"Basis change in 1s eigenvalue: {change_eps * EV:.5f} eV")
print("every check passed")
```

Running it gives:

```
Basis: 59 functions; functional: lda,vwn
Hartree in eV: 27.211386
LSDA ground-state energy: -128.233095 hartree
LSDA core-hole energy: -96.530931 hartree
LSDA Delta-SCF binding energy: 31.702164 hartree
Minus 1s eigenvalue, f=0: 824.662 eV
Minus 1s eigenvalue, f=1/2: 864.384 eV
Minus 1s eigenvalue, f=1: 891.427 eV
Delta-SCF binding energy B: 862.660 eV
Eight-point integral of minus eigenvalue: 862.660 eV
Two-point rule with f=0 and f=2/3: 863.330 eV
Energy slope at f=1/2: 864.385 eV
Frozen-orbital removal energy: 886.343 eV
Self-interaction term S: 61.680 eV
  Hartree part U: 80.635 eV
  exchange-correlation part of S: -18.955 eV
Relaxation energy R: 23.683 eV
Frozen minus eigenvalue, f=1/2: 888.608 eV
Relaxation in half-hole eigenvalue: 24.223 eV
DFT-1/2 shift g(1/2)-g(0), neutral potential frozen: 39.722 eV
Half-hole error relative to B: 1.725 eV
  frozen exchange-correlation part: 2.265 eV
    exchange alone: 2.528 eV
  relaxation part: -0.540 eV
One-orbital LSDA xc energy: -70.590 eV
Residual one-electron error delta: 10.046 eV
Frozen removal energy plus delta: 896.389 eV
Estimate B plus delta: 872.706 eV
HF minus 1s eigenvalue: 891.781 eV
HF frozen-orbital removal energy: 891.781 eV
HF half-hole minus eigenvalue: 868.155 eV
HF Delta-SCF binding energy: 868.348 eV
HF relaxation energy: 23.433 eV
HF self-interaction term: 3.9e-07 eV in size
Basis change in B: 0.00016 eV
Basis change in 1s eigenvalue: -0.00025 eV
every check passed
```
